**Surface term and velocity of a Bloch state**

For a Bloch state $\psi$ of $H=-\tfrac12\,d^2/dx^2+V(x)$, normalized on one cell of length $a$, the program tests $i\int\psi^*[H,x]\psi\,dx=aj=dE/dk$. Here $k$ is the wavenumber, $E$ the band energy and $j=\operatorname{Im}(\psi^*\psi')$ the current. It asserts that the two sides of the Hermiticity relation for $x\psi$ differ by the surface term, for several cell origins, window lengths, wavenumbers and bands. In the main example the velocity is 0.2458 atomic units by each route. On a closed grid ring the seam link cancels the inner links, and repairing it restores the band slope. Between hard walls the commutator relation holds without a surface term. Two wave packets move at the average of $dE/dk$ and obey $\sigma_x\sigma_E\ge|\langle v\rangle|/2$.

## Verification by program

```python
# Result under test (Hartree atomic units, one dimension):
#   for a Bloch state psi of H = -(1/2) d2/dx2 + V(x), normalized on one cell,
#   i * integral psi* [H, x] psi = a * j = dE/dk,
# although "H acts to the left" would give zero. The difference is the surface term
#   S[phi] = -(1/2) [psi* phi' - (psi*)' phi] between the cell ends, phi = x psi.
# a: lattice constant, k: Bloch wavenumber, E: band energy,
# j = Im(psi* psi'): probability current, V: periodic local potential.
import numpy as np
from scipy.constants import physical_constants

a = 5.0
V1, V2 = 0.2, 0.1
k0 = 0.3
g = 2 * np.pi / a
orders = np.arange(-12, 13)
VELOCITY_SI = physical_constants["atomic unit of velocity"][0]
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def potential(x):
    return V1 * np.cos(g * x) + V2 * np.sin(2 * g * x)


def solve(k):
    """Band energies and plane-wave coefficients (zeroth one real positive)."""
    n = len(orders)
    h = np.diag((k + g * orders) ** 2 / 2).astype(complex)
    h += V1 / 2 * (np.eye(n, k=1) + np.eye(n, k=-1))
    h += 0.5j * V2 * (np.eye(n, k=2) - np.eye(n, k=-2))
    energy, coef = np.linalg.eigh(h)
    centre = coef[n // 2]
    return energy, coef * np.exp(-1j * np.angle(centre))


def bloch(k, band=0):
    coef = solve(k)[1][:, band]

    def psi(x):
        x = np.asarray(x, dtype=float)
        return np.exp(1j * np.multiply.outer(x, k + g * orders)) @ coef / np.sqrt(a)
    return psi


# Sixth-order numerical derivatives, which know nothing of the product rule
STEP = 0.02
SHIFTS = np.arange(-3, 4)
FIRST = np.array([-1 / 60, 3 / 20, -3 / 4, 0, 3 / 4, -3 / 20, 1 / 60])
SECOND = np.array([1 / 90, -3 / 20, 3 / 2, -49 / 18, 3 / 2, -3 / 20, 1 / 90])


def d1(f, x):
    return sum(c * f(x + s * STEP) for c, s in zip(FIRST, SHIFTS)) / STEP


def d2(f, x):
    return sum(c * f(x + s * STEP) for c, s in zip(SECOND, SHIFTS)) / STEP ** 2


def apply_h(f, x):
    return -0.5 * d2(f, x) + potential(x) * f(x)


def surface(psi, phi, left, right):
    def bracket(x):
        return np.conj(psi(x)) * d1(phi, x) - np.conj(d1(psi, x)) * phi(x)
    return -0.5 * (bracket(right) - bracket(left))


def slope(energy_of_k, k, dk=1e-3):
    e = energy_of_k
    return (8 * (e(k + dk) - e(k - dk)) - e(k + 2 * dk) + e(k - 2 * dk)) / (12 * dk)


def band_slope(k, band=0):
    return slope(lambda q: solve(q)[0][band], k)


def two_sides(psi, left, cells=1):
    """Integrals of psi* H(x psi) and (H psi)* x psi, the norm, and S[x psi]."""
    node, weight = np.polynomial.legendre.leggauss(60 * cells)
    length = cells * a
    x = left + length * (node + 1) / 2
    w = weight * length / 2

    def xpsi(y):
        return y * psi(y)
    right_side = np.sum(w * np.conj(psi(x)) * apply_h(xpsi, x))
    left_side = np.sum(w * np.conj(apply_h(psi, x)) * xpsi(x))
    norm = np.sum(w * np.abs(psi(x)) ** 2)
    return right_side, left_side, norm, surface(psi, xpsi, left, left + length)


def current(psi, x):
    return np.imag(np.conj(psi(x)) * d1(psi, x))


print(f"Lattice constant a = {a:.1f} bohr; V1 = {V1:.2f}, V2 = {V2:.2f} hartree")
print(f"Wavenumber k = {k0:.3f} 1/bohr; zone edge pi/a = {np.pi / a:.5f} 1/bohr")

# Main case: one cell, lowest band
psi = bloch(k0)
E0 = solve(k0)[0][0]
v0 = band_slope(k0)
hx, xh, norm, surf = two_sides(psi, 0.0)
j_points = current(psi, np.linspace(0, a, 9))
j0 = j_points[0]
assert abs(norm - 1) < 1e-10
assert np.ptp(j_points) < 1e-8
assert abs(hx - xh - surf) < 1e-7
assert abs(surf + 1j * a * j0) < 1e-7
assert abs(1j * (hx - xh) - v0) < 1e-7
assert abs(v0) > 0.05
coef0 = solve(k0)[1][:, 0]
p_mean = np.sum(np.abs(coef0) ** 2 * (k0 + g * orders))
assert abs(p_mean - v0) < 1e-8
print(f"Band energy E = {E0:.6f} hartree = {E0 * HARTREE_EV:.4f} eV")
print(f"Integral of psi* H(x psi): {hx.real:.6f} {hx.imag:+.6f} i hartree bohr")
print(f"Integral of (H psi)* x psi: {xh.real:.6f} hartree bohr")
print(f"Surface term S: imaginary part {surf.imag:.6f} hartree bohr")
print(f"Current j = {j0:.6f} a.u.; a*j = {a * j0:.6f} a.u. of velocity")
print(f"Velocity i*S = {(1j * surf).real:.6f} a.u.")
print(f"Numerical slope dE/dk = {v0:.6f} a.u. = {v0 * VELOCITY_SI:.4e} m/s")
print(f"Mean of p from plane-wave weights = {p_mean:.6f} a.u.")

# The derivative of psi in k also leaves the Bloch condition
DK = 1e-3
neighbours = {s: bloch(k0 + s * DK) for s in (-2, -1, 1, 2)}


def psi_k(x):
    f = neighbours
    return (8 * (f[1](x) - f[-1](x)) - f[2](x) + f[-2](x)) / (12 * DK)


phase = np.exp(1j * k0 * a)
jump = psi_k(1.3 + a) - phase * psi_k(1.3)
assert abs(jump - 1j * a * phase * psi(1.3)) < 1e-7
surf_k = surface(psi, psi_k, 0.0, a)
assert abs(surf_k - v0) < 1e-7
print(f"Surface term of d(psi)/dk = {surf_k.real:.6f} a.u.")

# Other cell origins and larger windows
for left in (-1.7, 2.0):
    r, l, _, s = two_sides(psi, left)
    assert abs(r - l - s) < 1e-7 and abs(1j * s - v0) < 1e-7
    print(f"Cell from {left:.1f} bohr: mean x = {(l / E0).real:.4f} bohr, "
          f"i*S = {(1j * s).real:.6f} a.u.")
for cells in (1, 3, 10):
    r, l, n, s = two_sides(psi, 0.0, cells)
    assert abs(r - l - s) < 1e-6 and abs(1j * s / n - v0) < 1e-7
    print(f"Window of {cells} cells: i*S = {(1j * s).real:.6f}, norm = {n:.4f}, "
          f"ratio = {(1j * s / n).real:.6f} a.u.")

# Other wavenumbers and bands
print("band, k (1/bohr), E (hartree), i*S (a.u.), dE/dk (a.u.)")
for band, k in [(0, 0.0), (0, 0.15), (0, 0.45), (0, np.pi / a), (1, k0), (2, k0)]:
    r, l, _, s = two_sides(bloch(k, band), 0.0)
    v = band_slope(k, band)
    assert abs(r - l - s) < 1e-6 and abs(1j * s - v) < 1e-6
    print(f"{band + 1}, {k:.4f}, {solve(k)[0][band]:.6f}, "
          f"{(1j * s).real + 0.0:.5f}, {v + 0.0:.5f}")

# Position as a matrix on a closed ring of grid points
POINTS = 200
spacing = a / POINTS
grid = spacing * np.arange(POINTS)


def ring_hamiltonian(k):
    hop = -0.5 / spacing ** 2
    h = np.diag(potential(grid) - 2 * hop).astype(complex)
    h += hop * (np.eye(POINTS, k=1) + np.eye(POINTS, k=-1))
    h[-1, 0] += hop * np.exp(1j * k * a)
    h[0, -1] += hop * np.exp(-1j * k * a)
    return h


h_ring = ring_hamiltonian(k0)
u = np.linalg.eigh(h_ring)[1][:, 0]
x_matrix = np.diag(grid)
commutator = 1j * (h_ring @ x_matrix - x_matrix @ h_ring)
seam = np.zeros_like(commutator)
seam[-1, 0], seam[0, -1] = commutator[-1, 0], commutator[0, -1]
true_seam = np.zeros_like(commutator)
true_seam[-1, 0] = 1j * h_ring[-1, 0] * spacing
true_seam[0, -1] = -1j * h_ring[0, -1] * spacing


def mean(operator):
    return np.vdot(u, operator @ u).real


inner_part, seam_part = mean(commutator - seam), mean(seam)
repaired = mean(commutator - seam + true_seam)
v_ring = slope(lambda q: np.linalg.eigvalsh(ring_hamiltonian(q))[0], k0)
assert abs(inner_part + seam_part) < 1e-8
assert abs(inner_part - (1 - 1 / POINTS) * v_ring) < 1e-6
assert abs(repaired - v_ring) < 1e-6
assert abs(v_ring - v0) < 1e-3
print(f"Ring matrix, {POINTS} points, spacing {spacing:.3f} bohr:")
print(f"  inner links {inner_part:.6f}, seam link {seam_part:.6f} a.u.")
print(f"  total magnitude below 1e-8 a.u.: {abs(inner_part + seam_part) < 1e-8}")
print(f"  seam repaired {repaired:.6f}, slope on the grid {v_ring:.6f} a.u.")

# Crystal of six cells between hard walls: here the Hermiticity step is allowed
length = 6 * a
node, weight = np.polynomial.legendre.leggauss(600)
xb, wb = length * (node + 1) / 2, weight * length / 2
q = np.pi * np.arange(1, 121) / length
sines = np.sqrt(2 / length) * np.sin(np.outer(xb, q))
cosines = np.sqrt(2 / length) * np.cos(np.outer(xb, q)) * q
h_box = np.diag(q ** 2 / 2) + sines.T @ ((wb * potential(xb))[:, None] * sines)
e_box, c_box = np.linalg.eigh(h_box)
states, slopes = sines @ c_box[:, :6], cosines @ c_box[:, :6]
x_box = states.T @ ((wb * xb)[:, None] * states)
d_box = states.T @ (wb[:, None] * slopes)
from_energy = (e_box[:6, None] - e_box[None, :6]) * x_box
assert np.max(np.abs(from_energy + d_box)) < 1e-6
assert np.max(np.abs(np.diag(d_box))) < 1e-8
assert abs(d_box[0, 1]) > 1e-3
print(f"Hard walls, {length:.0f} bohr, states 1 and 2: (E1-E2)*x12 = "
      f"{from_energy[0, 1]:.6f}, -integral = {-d_box[0, 1]:.6f} a.u.")

# Normalizable packets: they move, and narrowing them in energy does not stop them
duration = 100.0
packet_velocity = []
for width, cells in [(0.03, 80), (0.015, 160)]:
    ring = cells * a
    ks = 2 * np.pi / ring * np.arange(-cells // 2, cells // 2)
    ks = ks[np.abs(ks - k0) < 8 * width]
    amplitude = np.exp(-(ks - k0) ** 2 / (4 * width ** 2))
    prob = amplitude ** 2 / np.sum(amplitude ** 2)
    energies = np.array([solve(k)[0][0] for k in ks])
    x = -ring / 2 + ring * np.arange(32 * cells) / (32 * cells)
    waves = np.array([bloch(k)(x) for k in ks])
    centres, spreads = [], []
    for t in (0.0, duration):
        density = np.abs((amplitude * np.exp(-1j * energies * t)) @ waves) ** 2
        density /= density.sum()
        centres.append(np.sum(density * x))
        spreads.append(np.sqrt(np.sum(density * (x - centres[-1]) ** 2)))
    v_packet = (centres[1] - centres[0]) / duration
    v_average = np.sum(prob * np.array([band_slope(k) for k in ks]))
    sigma_e = np.sqrt(np.sum(prob * (energies - np.sum(prob * energies)) ** 2))
    assert abs(v_packet - v_average) < 1e-6
    assert spreads[0] * sigma_e >= abs(v_packet) / 2 * (1 - 1e-9)
    packet_velocity.append(v_packet)
    print(f"Packet, k width {width:.3f} 1/bohr, time {duration:.0f} a.u.:")
    print(f"  displacement {centres[1] - centres[0]:.4f} bohr, velocity "
          f"{v_packet:.6f}, mean dE/dk {v_average:.6f} a.u.")
    print(f"  sigma_x {spreads[0]:.3f} bohr, sigma_E {sigma_e:.6f} hartree, "
          f"product {spreads[0] * sigma_e:.6f}, v/2 {v_packet / 2:.6f} a.u.")
assert abs(packet_velocity[1] - v0) < abs(packet_velocity[0] - v0)

print("ALL CHECKS PASSED")
```

Running it gives:

```
Lattice constant a = 5.0 bohr; V1 = 0.20, V2 = 0.10 hartree
Wavenumber k = 0.300 1/bohr; zone edge pi/a = 0.62832 1/bohr
Band energy E = 0.012075 hartree = 0.3286 eV
Integral of psi* H(x psi): 0.029936 -0.245786 i hartree bohr
Integral of (H psi)* x psi: 0.029936 hartree bohr
Surface term S: imaginary part -0.245786 hartree bohr
Current j = 0.049157 a.u.; a*j = 0.245786 a.u. of velocity
Velocity i*S = 0.245786 a.u.
Numerical slope dE/dk = 0.245786 a.u. = 5.3770e+05 m/s
Mean of p from plane-wave weights = 0.245786 a.u.
Surface term of d(psi)/dk = 0.245786 a.u.
Cell from -1.7 bohr: mean x = 1.2286 bohr, i*S = 0.245786 a.u.
Cell from 2.0 bohr: mean x = 4.2446 bohr, i*S = 0.245786 a.u.
Window of 1 cells: i*S = 0.245786, norm = 1.0000, ratio = 0.245786 a.u.
Window of 3 cells: i*S = 0.737358, norm = 3.0000, ratio = 0.245786 a.u.
Window of 10 cells: i*S = 2.457859, norm = 10.0000, ratio = 0.245786 a.u.
band, k (1/bohr), E (hartree), i*S (a.u.), dE/dk (a.u.)
1, 0.0000, -0.026342, 0.00000, -0.00000
1, 0.1500, -0.016488, 0.13043, 0.13043
1, 0.4500, 0.054257, 0.29661, 0.29661
1, 0.6283, 0.089219, -0.00000, -0.00000
2, 0.3000, 0.471541, -0.88635, -0.88635
3, 0.3000, 1.219360, 1.53824, 1.53824
Ring matrix, 200 points, spacing 0.025 bohr:
  inner links 0.244553, seam link -0.244553 a.u.
  total magnitude below 1e-8 a.u.: True
  seam repaired 0.245782, slope on the grid 0.245782 a.u.
Hard walls, 30 bohr, states 1 and 2: (E1-E2)*x12 = 0.077094, -integral = 0.077094 a.u.
Packet, k width 0.030 1/bohr, time 100 a.u.:
  displacement 24.4697 bohr, velocity 0.244697, mean dE/dk 0.244697 a.u.
  sigma_x 16.678 bohr, sigma_E 0.007352 hartree, product 0.122623, v/2 0.122348 a.u.
Packet, k width 0.015 1/bohr, time 100 a.u.:
  displacement 24.5518 bohr, velocity 0.245518, mean dE/dk 0.245518 a.u.
  sigma_x 33.339 bohr, sigma_E 0.003684 hartree, product 0.122828, v/2 0.122759 a.u.
ALL CHECKS PASSED
```
